# Soft-mode slopes on the two sides of ordinary and tricritical Landau transitions

**Question**

I am reading about structural phase transitions in perovskite oxides that have been considered as high-k gate dielectrics. A phonon softens as the crystal approaches the transition temperature $T_c$ from either side, and its squared frequency is plotted against temperature. Near $T_c$ the plot is two straight lines meeting at zero, with the low-temperature line the steeper one.

My notes say that the two "squared soft-mode slopes" should be compared, because their ratio distinguishes an ordinary continuous transition from a tricritical one. I tried the Landau energy

$$F(Q)=\tfrac12 a(T-T_c)Q^2+\tfrac14 bQ^4$$

and took the coefficient of $Q^2$ as the spring constant. Above $T_c$ that works. Below $T_c$ it gives a negative $\omega^2$ of the same magnitude, which cannot be a stable vibration, and the slopes come out equal.

What are the two ratios, where does the difference come from, and how far could I trust them with real data? Numbers for a plausible oxide would help.

**Answer**

The magnitude ratio, below to above, is 2 for an ordinary continuous transition and 4 at a tricritical point, within mean-field theory and under conditions given below. The phrase in your notes means the slope of the *squared frequency*, $d\omega^2/dT$. It does not mean the square of a slope.

Your difficulty comes from expanding about $Q=0$ at all temperatures. Below $T_c$ that point is a maximum of the energy. The crystal sits at a displaced minimum and vibrates about that.

**The spring constant**

Let $Q$ be the displacement along one mode, $M$ its effective mass per cell, and

$$F(Q)=\tfrac12AQ^2+\tfrac14bQ^4+\tfrac16cQ^6,\qquad A=a(T-T_c),\quad a>0,$$

the free energy per cell. Its coefficient $A$ depends on temperature because the other vibrations have been averaged over. The sixth-order term is needed for the tricritical case, where $b=0$ and something else must keep $Q$ finite. I take $a$, $b$, $c$ and $M$ as constants near $T_c$.

I assume that the slope of this free energy also gives the restoring force on the mode. The equation of motion is then $M\ddot Q=-F'(Q)$. Put $Q=Q_0+u$, with $Q_0$ the equilibrium value and $u$ small. Since $F'(Q_0)=0$, the first surviving term is

$$M\ddot u=-F''(Q_0)\,u,\qquad\text{so}\qquad M\omega^2=K\equiv F''(Q_0)=A+3bQ_0^2+5cQ_0^4 .$$

**Above $T_c$.** Here $A>0$ and $Q_0=0$, so $K=a(T-T_c)$ and

$$\frac{d(M\omega^2)}{dT}=a .$$

**Below $T_c$.** Write $s=a(T_c-T)>0$, so that $A=-s$. Equilibrium requires

$$F'(Q_0)=Q_0\left(-s+bQ_0^2+cQ_0^4\right)=0 .$$

The root $Q_0=0$ has curvature $-s<0$ and is the maximum you found. The minimum obeys

$$bQ_0^2+cQ_0^4=s .$$

Using this to replace $s$ in the curvature gives

$$K=-(bQ_0^2+cQ_0^4)+3bQ_0^2+5cQ_0^4=2bQ_0^2+4cQ_0^4 .$$

*Ordinary case*, $b>0$ and $c=0$. Then $bQ_0^2=s$ and

$$K=2s=2a(T_c-T),\qquad \frac{d(M\omega^2)}{dT}=-2a .$$

*Tricritical case*, $b=0$ and $c>0$. Then $cQ_0^4=s$ and

$$K=4s=4a(T_c-T),\qquad \frac{d(M\omega^2)}{dT}=-4a .$$

Dividing by the upper slope $a$ gives $-2$ and $-4$. The mass, $a$, and the size of the stabilizing coefficient have cancelled.

The origin of the two numbers is visible if the stabilizing term is written as $hQ^n/n$ with $h>0$ and $n>2$. Equilibrium gives $hQ_0^{n-2}=s$, and the curvature is

$$K=-s+(n-1)hQ_0^{n-2}=(n-2)s .$$

The factor is the power of the stabilizing term minus two. A higher power makes a steeper wall, and the displaced minimum is correspondingly stiffer at the same $s$.

**Numbers**

I use round parameters: $T_c=100$ K, $a=1.2$ meV/(Å$^2$ K), and $M=32$ u, the mass of two oxygen atoms. The ordinary model has $b=20$ eV/Å$^4$, $c=0$. The tricritical model has $b=0$, $c=4000$ eV/Å$^6$.

For a mode energy $E=\hbar\omega$, the relation $M\omega^2=K$ becomes $E^2=\kappa K$, with $\kappa=\hbar^2/M=0.1306$ meV Å$^2$. At 10 K from $T_c$, $s=1.2\times10=12$ meV/Å$^2$.

The displacements at 90 K are

$$Q_0=\sqrt{\frac{12}{20\,000}}\ \text{Å}=0.0245\ \text{Å}\quad\text{(ordinary)},$$

$$Q_0=\left(\frac{12}{4\times10^6}\right)^{1/4}\text{Å}=0.0416\ \text{Å}\quad\text{(tricritical)}.$$

The squared mode energies are

- at 110 K: $E^2=0.1306\times12=1.57$ meV$^2$, so $E=1.25$ meV;
- at 90 K, ordinary: $E^2=0.13063\times24=3.14$ meV$^2$, so $E=1.77$ meV;
- at 90 K, tricritical: $E^2=0.1306\times48=6.27$ meV$^2$, so $E=2.50$ meV.

Dividing by 10 K gives slopes of $+0.157$, $-0.314$ and $-0.627$ meV$^2$/K.

**When both terms are present**

A real crystal need not have $b$ or $c$ equal to zero. Let $x=Q_0^2$, so that $bx+cx^2=s$. Since $cx^2=s-bx$,

$$K=2bx+4cx^2=4s-2bx .$$

Differentiating the equilibrium condition gives $(b+2cx)\,dx/ds=1$. The positive root of the quadratic is $x=\left(-b+\sqrt{b^2+4cs}\right)/2c$, hence $b+2cx=\sqrt{b^2+4cs}$. The local slope below $T_c$, in units of the upper slope, therefore has magnitude

$$R(s)=\frac{dK}{ds}=4-\frac{2b}{\sqrt{b^2+4cs}} .$$

For every $b>0$, $R\to2$ as $s\to0$. For $4cs\gg b^2$ it approaches 4. The two terms under the root are equal at

$$T_c-T=\frac{b^2}{4ca},$$

where $R=4-\sqrt2=2.59$.

Take $b=5$ eV/Å$^4$ and $c=4000$ eV/Å$^6$. The crossover lies at $25/(4\times4000\times0.0012)=1.3$ K below $T_c$. At 10 K below,

$$R=4-\frac{2\times5}{\sqrt{25+4\times4000\times0.012}}=3.32 .$$

A slope ratio well above 2, measured several kelvin away, is thus compatible with an ordinary transition whose $b$ is small. Within this model, the curvature of the lower line carries the missing information. In real data other effects, such as the quantum saturation treated below, can bend the line too.

If $b<0$, the transition is not continuous. At $T=T_c$ the quadratic term vanishes and the minimum is at $Q_0^2=|b|/c$. For $b=-5$ eV/Å$^4$ that is $Q_0=0.035$ Å, already finite where a continuous transition would have zero. The jump itself occurs slightly above $T_c$, which here only marks the temperature where $A=0$; the two minima are equal in energy at $A=3b^2/16c$, about 1 K above it for these values. Neither ratio applies near the jump. The formula for $R(s)$ still holds on the lower branch and now gives $4+2|b|/\sqrt{b^2+4cs}$, which is 8 at the jump, 4.68 at 10 K below $T_c$, and approaches 4 from above further away. A weakly first-order transition can therefore imitate the tricritical value.

**Strain can change the answer**

Tilting or displacing atoms usually strains the cell. Let one strain component $e$ couple to the mode:

$$F=\tfrac12AQ^2+\tfrac14bQ^4+\tfrac16cQ^6+g\,eQ^2+\tfrac12Ce^2,\qquad C>0 .$$

If the crystal is free to deform, static equilibrium in $e$ gives $e_0=-gQ_0^2/C$. Substituting this into the energy adds $-g^2Q^4/(2C)$, so the static quartic coefficient is

$$b^*=b-\frac{2g^2}{C},\qquad b^*Q_0^2+cQ_0^4=s .$$

The vibration is different. A uniform strain of a grain needs roughly the time sound takes to cross it. For a 100 nm grain and a sound speed of 5000 m/s, that is 20 ps, while the period of the 1.77 meV mode is 2.3 ps. In this estimate the strain cannot follow, and the curvature must be taken at fixed $e=e_0$:

$$K=-s+3bQ_0^2+5cQ_0^4+2ge_0 .$$

The last term is $-2g^2Q_0^2/C=-(b-b^*)Q_0^2$. Inserting it together with the equilibrium condition,

$$K=\left[-b^*+3b-(b-b^*)\right]Q_0^2+(5-1)cQ_0^4=2bQ_0^2+4cQ_0^4 .$$

The unrelaxed $b$ stands here, while $b^*$ fixes $Q_0$. For $c=0$, $Q_0^2=s/b^*$ and the ratio is $2b/b^*$, which exceeds 2.

As an illustration, take $g=15$ eV/Å$^2$ and $C=100$ eV, so $2g^2/C=4.5$ eV/Å$^4$. Holding $b^*=20$ eV/Å$^4$ gives $b=24.5$ eV/Å$^4$ and a ratio of $2\times24.5/20=2.45$.

At $b^*=0$ the transition is statically tricritical, but $b=2g^2/C$ is still positive. With $Q_0^2=\sqrt{s/c}$,

$$K=2b\sqrt{s/c}+4s .$$

The square root dominates near $T_c$, so at fixed strain the lower curve has no finite slope there. In a finite grain this behaviour ends very close to $T_c$, where the mode becomes slow enough for the strain to follow. For $c=4000$ eV/Å$^6$, $K/s$ is 5.3 at 10 K below $T_c$.

The ratios 2 and 4 are recovered when the coupling is negligible, or when the coupled strain is held fixed both statically and during the vibration. In the second case a constant $e$ merely adds $2ge$ to $A$. This moves $T_c$ equally for both branches, and the unrelaxed $b$ decides whether the point is tricritical. The two ratios also return if the strain follows the vibration fully, because $b^*$ then replaces $b$ in $K$.

**Make sure it is the right mode**

If the order parameter has two equivalent components, the low-temperature phase has a second soft mode, transverse to the displacement. Take the ordinary model for each component and add the coupling $\tfrac12b'Q_1^2Q_2^2$. With $Q_1^2=s/b$ and $Q_2=0$, the transverse curvature is

$$\frac{\partial^2F}{\partial Q_2^2}=-s+b'Q_1^2=s\left(\frac{b'}{b}-1\right).$$

It is positive when $b'>b$. For $b'=30$ and $b=20$ eV/Å$^4$ the ratio is 0.5. The rule of 2 belongs to the mode along the ordered displacement.

**How close to $T_c$, and how far?**

*Fluctuations* limit the approach to $T_c$. Give spatial variations of $Q$ an energy $\tfrac12G|\nabla Q|^2$ per cell. A wave of wavevector $q$ then has stiffness $K+Gq^2$, and equipartition gives it a mean square proportional to $k_BT/(K+Gq^2)$. Summing over wavevectors in three dimensions gives the correlation at distance $r$,

$$\langle u(0)u(r)\rangle=\frac{k_BT\,v}{4\pi Gr}\,e^{-r/\xi},\qquad \xi=\sqrt{G/K},$$

with $v$ the cell volume. I compare its value at $r=\xi$ with $Q_0^2$, setting $T=T_c$ in the prefactor.

For a cell edge of 0.39 nm and an assumed isotropic dispersion $\kappa G=6$ meV$^2$ nm$^2$, the ordinary model at 10 K below $T_c$ has $\xi=\sqrt{6/3.14}=1.38$ nm and a fluctuation ratio of 0.39. Because $1/\xi\propto\sqrt s$ and $Q_0^2\propto s$, this ratio grows as $1/\sqrt s$. It reaches one at $10\times0.39^2\approx1.5$ K.

In the tricritical model both quantities scale as $\sqrt s$, and the ratio stays at 0.19. These are order-of-magnitude estimates, and the 1.5 K is too optimistic for the stiffness itself. Above $T_c$ the quartic term adds $3b\langle u^2\rangle$ to $K$. As $r\to0$ the correlation above becomes $k_BTv/(4\pi G)\,(1/r-1/\xi)$. The first part only shifts $T_c$, and the second changes $K$ by $-3b\,k_BTv/(4\pi G\xi)$. At 10 K above $T_c$, where $\xi=1.96$ nm, this is about $-27$ meV/Å$^2$ against $A=12$ meV/Å$^2$, and it falls below $A$ only some 50 K from $T_c$. With this dispersion, 10 K is outside the mean-field regime for the ordinary model. The result $R\to2$ as $s\to0$, derived above, is therefore a limit within Landau theory.

*Quantum saturation* matters further away. A simple way to include it is to replace $T$ by $\Theta\coth(\Theta/T)$ in $A$, and $T_c$ likewise. This function is smooth at $T_c$, so it multiplies both limiting slopes by the same factor and their ratio survives. Over a finite window it bends the lines. With $\Theta=60$ K, the ratio of $E^2$ at 90 K to that at 110 K is 1.95 instead of 2, or 3.91 instead of 4.

*Damping* affects how $E$ is read from a spectrum. For a damped oscillator with classical scattering intensity

$$I(E)\propto\frac{\Gamma}{(E_0^2-E^2)^2+\Gamma^2E^2},$$

set the derivative of the denominator with respect to $E^2$ to zero: $-2(E_0^2-E^2)+\Gamma^2=0$. The peak is at $E^2=E_0^2-\Gamma^2/2$, provided this is positive.

With $\Gamma=0.5$ meV on both sides, every squared peak energy drops by 0.125 meV$^2$. The slopes are unchanged as long as $\Gamma$ does not vary with temperature, but dividing the squared peak energy at 90 K by that at 110 K gives 2.09 or 4.26. It is therefore safer to fit slopes, or to fit the full line shape, than to divide two peak positions.

**Relation to real gate oxides**

The parameters were chosen to lie roughly in the regime of the oxygen-octahedron tilt mode of strontium titanate, whose transition is near 100 K and whose soft-mode energies are a few meV. They are not a fit, and the strain coupling, dispersion, $\Theta$ and $\Gamma$ are illustrative. The real order parameter has three components and couples to strain, so the fixed-strain assumption is the first to examine. With the coupling used here, it moves the ordinary ratio from 2 to 2.45 in a grain large enough that the strain cannot follow the vibration. A gate film a few nanometres thick is not in that limit: sound crosses 3 nm in 0.6 ps, less than the 2.3 ps period, so 2.45 does not carry over to it. Nor is it shown here that the sixth-order term of strontium titanate is negligible, and a small $b$ also raises the ratio above 2.

An unstrained crystal at 300 K would be on the upper branch of this model, where linear extrapolation gives $E=5.6$ meV, and for it the slope comparison is a cryogenic diagnostic, not a measurement under operating conditions. A film clamped to a substrate can differ. A fixed strain shifts $T_c$ by $-2ge/a$, which with the values used here is 250 K per 1% of strain, so $e=-0.008$ already brings $T_c$ to 300 K. The tilt mode is also not the polar mode responsible for strontium titanate's large permittivity. For hafnia and zirconia, the monoclinic–tetragonal transformation is discontinuous, so the rule should not be applied to it.

Numbers in the example were calculated in double precision.
